## Entropy production form of the variational principle

### 1. Premises and conventions

A homogeneous crystal of volume $V$ has a finite set of one-carrier states $k$, where the label includes valley and spin. State $k$ has energy $\varepsilon_k$ and velocity $\mathbf v_k$, and each carrier has charge $q$. The derivation uses the following premises.

1. A weak, static, uniform field $\mathbf E$ acts. There is no magnetic field and no temperature gradient.
2. Carriers scatter one at a time, from static impurities or from a lattice that stays in equilibrium at temperature $T$. The transition rate from an occupied $k$ to an empty $k'$ is $W_{kk'}$, and it obeys $W_{kk'}e^{-\varepsilon_k/k_BT}=W_{k'k}e^{-\varepsilon_{k'}/k_BT}$.
3. Any two states are linked by a chain of transitions with nonzero rates.
4. Each state has a partner of equal energy and opposite velocity.
5. The velocities span all directions of $\mathbf E$ under consideration.

The equilibrium occupation is $f^0_k=[e^{(\varepsilon_k-\mu)/k_BT}+1]^{-1}$, and $w_k\equiv-\partial f^0_k/\partial\varepsilon_k=f^0_k(1-f^0_k)/k_BT>0$. Any occupation between 0 and 1 can be written as

$$f_k=\frac{1}{e^{(\varepsilon_k-\mu-\Phi_k)/k_BT}+1}=f^0_k+w_k\Phi_k+O(\Phi^2).\tag{1}$$

This defines the energy $\Phi_k$. The inner product is $\langle a,b\rangle=V^{-1}\sum_k a_kb_k$, so that it yields quantities per volume.

### 2. The collision operator

Since $f^0_k/(1-f^0_k)=e^{-(\varepsilon_k-\mu)/k_BT}$, premise 2 makes the equilibrium transition rate symmetric:

$$G_{kk'}\equiv W_{kk'}f^0_k(1-f^0_{k'})=G_{k'k}.\tag{2}$$

Equation (1) gives $f_k/(1-f_k)=e^{\Phi_k/k_BT}f^0_k/(1-f^0_k)$. The actual rate from $k$ to $k'$ is therefore

$$W_{kk'}f_k(1-f_{k'})=G_{kk'}B_{kk'}e^{\Phi_k/k_BT},\qquad B_{kk'}=\frac{(1-f_k)(1-f_{k'})}{(1-f^0_k)(1-f^0_{k'})}.$$

The factor $B_{kk'}$ is symmetric and equals 1 at $\Phi=0$. Subtracting outgoing from incoming transitions gives

$$\dot f_k\big|_{\rm coll}=\sum_{k'}G_{kk'}B_{kk'}\left(e^{\Phi_{k'}/k_BT}-e^{\Phi_k/k_BT}\right).$$

The bracket has no term of order zero, so to first order $B_{kk'}$ can be replaced by 1:

$$\dot f_k\big|_{\rm coll}=-(P\Phi)_k,\qquad (P\Phi)_k=\frac{1}{k_BT}\sum_{k'}G_{kk'}(\Phi_k-\Phi_{k'}).\tag{3}$$

Multiply by $\Psi_k$, sum over $k$, and average the result with the same expression after exchanging $k$ and $k'$. This gives

$$\langle\Psi,P\Phi\rangle=\frac{1}{2k_BTV}\sum_{kk'}G_{kk'}(\Psi_k-\Psi_{k'})(\Phi_k-\Phi_{k'}).\tag{4}$$

Hence $P$ is symmetric and

$$D[\Phi]\equiv\langle\Phi,P\Phi\rangle\ge0.$$

By premise 3, equality holds only if $\Phi$ is the same constant for all states. Such a constant shifts the chemical potential. It is fixed by keeping the carrier density unchanged, which to first order means $\langle w,\Phi\rangle=0$.

### 3. Entropy produced by collisions

The carrier entropy per volume is

$$S_c=-\frac{k_B}{V}\sum_k\left[f_k\ln f_k+(1-f_k)\ln(1-f_k)\right].$$

Its derivative with respect to $f_k$ is $(k_B/V)\ln[(1-f_k)/f_k]$, and by (1) this logarithm equals $(\varepsilon_k-\mu-\Phi_k)/k_BT$. Collisions therefore change the carrier entropy at the rate

$$T\dot S_c\big|_{\rm coll}=\frac1V\sum_k(\varepsilon_k-\mu-\Phi_k)\,\dot f_k\big|_{\rm coll}.$$

The energy lost by the carriers is heat received by the lattice. Because the lattice stays in equilibrium at $T$, its entropy changes at the rate

$$T\dot S_l=-\frac1V\sum_k\varepsilon_k\,\dot f_k\big|_{\rm coll}.$$

Collisions conserve the number of carriers, so the term in $\mu$ vanishes. The terms in $\varepsilon_k$ cancel in the sum. With $\dot S=\dot S_c|_{\rm coll}+\dot S_l$, what remains is

$$T\dot S=-\frac1V\sum_k\Phi_k\,\dot f_k\big|_{\rm coll}=\langle\Phi,P\Phi\rangle=D[\Phi]\tag{5}$$

to second order in $\Phi$. The first-order rate (3) suffices because it is multiplied by $\Phi_k$. Thus $D$ is $T$ times the entropy production per volume of carriers and lattice together.

### 4. The Boltzmann equation and the power balance

In the steady state, $(q/\hbar)\mathbf E\cdot\nabla_kf_k=\dot f_k|_{\rm coll}$. To first order in the field, $f$ on the left is replaced by $f^0$. With $\nabla_kf^0_k=-\hbar\mathbf v_kw_k$ and (3), this becomes

$$P\Phi=X_{\mathbf E},\qquad (X_{\mathbf E})_k=q\,\mathbf E\cdot\mathbf v_k\,w_k.\tag{6}$$

By premise 4, $\sum_k(X_{\mathbf E})_k=0$, so $X_{\mathbf E}$ is orthogonal to the constants. These are the null space of the symmetric matrix $P$, and therefore (6) has a solution. It is unique once the density is fixed, and it is called $\Phi_{\mathbf E}$.

The equilibrium distribution carries no current, again by premise 4. To first order, the current density of any distribution $\Phi$ is

$$\mathbf J[\Phi]=\langle\Phi,q\mathbf v w\rangle,\qquad\text{so that}\qquad\langle\Phi,X_{\mathbf E}\rangle=\mathbf J[\Phi]\cdot\mathbf E.\tag{7}$$

Taking the inner product of (6) with $\Phi_{\mathbf E}$ gives the power balance

$$D[\Phi_{\mathbf E}]=\mathbf J[\Phi_{\mathbf E}]\cdot\mathbf E.\tag{8}$$

The solution is linear in $\mathbf E$, which defines the conductivity tensor by $\mathbf J[\Phi_{\mathbf E}]=\boldsymbol\sigma\mathbf E$. For $\mathbf E\neq0$, premise 5 gives $X_{\mathbf E}\ne0$. Then $\Phi_{\mathbf E}$ is not constant and $\mathbf E\cdot\boldsymbol\sigma\mathbf E=D[\Phi_{\mathbf E}]>0$. Hence $\boldsymbol\sigma$ has an inverse, the resistivity tensor $\boldsymbol\rho$.

### 5. The two extremum principles

For any $\Phi$, expand $D[\Phi-\Phi_{\mathbf E}]$. The symmetry of $P$, with (6) and (7), turns the cross term into $-2\,\mathbf J[\Phi]\cdot\mathbf E$:

$$D[\Phi-\Phi_{\mathbf E}]=D[\Phi]-2\,\mathbf J[\Phi]\cdot\mathbf E+D[\Phi_{\mathbf E}].\tag{9}$$

**Fixed field: maximum.** Admit all $\Phi$ that satisfy the power balance $D[\Phi]=\mathbf J[\Phi]\cdot\mathbf E$. By (8), the solution belongs to this set. Equation (9) becomes

$$D[\Phi]=D[\Phi_{\mathbf E}]-D[\Phi-\Phi_{\mathbf E}]\le D[\Phi_{\mathbf E}].\tag{10}$$

The Boltzmann solution produces the most entropy in this set.

**Fixed current: minimum.** Admit all $\Phi$ with a prescribed current density $\mathbf J[\Phi]=\mathbf J$, and choose $\mathbf E=\boldsymbol\rho\mathbf J$. Then $\Phi_{\mathbf E}$ carries this current, and $\mathbf J[\Phi]\cdot\mathbf E=D[\Phi_{\mathbf E}]$ by (8). Equation (9) becomes

$$D[\Phi]=\mathbf J\cdot\boldsymbol\rho\mathbf J+D[\Phi-\Phi_{\mathbf E}]\ge\mathbf J\cdot\boldsymbol\rho\mathbf J.\tag{11}$$

The Boltzmann solution produces the least entropy in this set. If $\mathbf J$ lies along a principal axis of $\boldsymbol\rho$, the minimum is $\rho J^2$.

In both cases equality requires $\Phi=\Phi_{\mathbf E}$ once the density is fixed. The deviation from the extremum is quadratic in $\Phi-\Phi_{\mathbf E}$.

**One trial shape, two bounds.** Let current and field lie along one principal axis, and let a trial function $\psi$ carry the current $j\neq0$. Define $\rho_\psi=D[\psi]/j^2$. Scaling $\psi$ by $J/j$ gives it the current $J$, and (11) yields

$$\rho_\psi J^2\ge\rho J^2.\tag{12}$$

Scaling $\psi$ by $jE/D[\psi]$ instead makes it satisfy the power balance. Its entropy production times $T$ is then $j^2E^2/D[\psi]$, and (10) yields

$$\frac{E^2}{\rho_\psi}\le\frac{E^2}{\rho}.\tag{13}$$

For $E=\rho J$, both right-hand sides equal $\rho J^2$.

### 6. Illustration: two-valley model of strained n-type germanium

**Valley splitting.** The model has four equivalent conduction valleys on the $\langle111\rangle$ axes, an assumption of the model. A valley with unit axis vector $\mathbf a$ shifts under the strain $\boldsymbol\epsilon$ by $\Xi_d\,{\rm tr}\,\boldsymbol\epsilon+\Xi_u\,\mathbf a\cdot\boldsymbol\epsilon\,\mathbf a$, with an assumed $\Xi_u$ of 16 eV. A uniaxial compression $p$ of 0.5 GPa acts along [111], so every component of the stress tensor is $-p/3$. With the tensor shear strain $\epsilon_{xy}$ and the convention that shear stress is $2C_{44}\epsilon_{xy}$, all three shear strains equal $-p/(6C_{44})$.

For the [111] valley the shear part of $\mathbf a\cdot\boldsymbol\epsilon\,\mathbf a$ is $2\epsilon_{xy}$. For each of the other three it is $-\tfrac23\epsilon_{xy}$. The diagonal strains contribute equally to all four. The three valleys therefore lie above the [111] valley by

$$\Delta=-\frac83\,\Xi_u\epsilon_{xy}=\frac{4\,\Xi_u\,p}{9\,C_{44}}.$$

With the compiled value $C_{44}$ = 67 GPa (Råsander 2015), $\Delta$ = 53.1 meV.

**Populations.** Label the [111] valley 1 and the group of three valleys 2. The temperature is 300 K and the electron density $n$ is 10¹⁶ cm⁻³. The model assumes Maxwell–Boltzmann statistics, so $w_k=f^0_k/k_BT$, and a rigid shift of each valley. Then $n_2/n_1=3e^{-\Delta/k_BT}$, which equals 0.385.

**Cells.** The model resolves motion along the stress axis alone, so $\rho$ is a scalar. Each valley group $i$ is lumped into two cells of alike states, with density $n_i/2$ each and velocities $\pm v_i$, where $v_i=\sqrt{k_BT/m_i}$. The masses along the axis are assumed to be $m_1$ = 1.6 and $m_2$ = 0.09 free-electron masses. The driving term in (6) is used with these velocities. The assumed scattering processes are:

- Reversal of velocity within group $i$ at a rate $r_i$ per electron, with $r_1$ = 10¹² s⁻¹ and $r_2$ = 10¹² s⁻¹.
- Transfer from group 2 to group 1 at a rate $w_{21}$ = 4 × 10¹² s⁻¹ per electron. A fraction $s$ = 0.8 of the transfers keeps the sign of the velocity, and the rest reverse it. Equation (2) fixes the rate of the opposite transfer as $w_{21}n_2/n_1$ per electron, with the energy $\Delta$ supplied by the lattice.

**Reduction to two amplitudes.** The driving term is odd in velocity and the rates are unchanged when all velocities are reversed. The solution is thus odd, with values $\pm\phi_i$ in group $i$. Summing (4) over the pairs of cells, and (7) over the cells, gives

$$D=\frac{\phi^{\mathsf T}A\phi}{k_BT},\qquad J=\frac{b^{\mathsf T}\phi}{k_BT},\qquad b_i=qn_iv_i,\qquad q=-e,$$

$$A=\begin{pmatrix}2n_1r_1+n_2w_{21}&-(2s-1)n_2w_{21}\\-(2s-1)n_2w_{21}&2n_2r_2+n_2w_{21}\end{pmatrix}.$$

Equation (6) becomes $A\phi=bE$, hence

$$\sigma=\frac1\rho=\frac{b^{\mathsf T}A^{-1}b}{k_BT}=\frac{A_{22}b_1^2-2A_{12}b_1b_2+A_{11}b_2^2}{k_BT\,(A_{11}A_{22}-A_{12}^2)}.$$

**Trial function.** Dropping $A_{12}$ gives each group its own relaxation time and the shape $\psi_i=b_i/A_{ii}$. Inserted into the definition of $\rho_\psi$, it gives

$$\rho_\psi=\frac{k_BT\;\psi^{\mathsf T}A\psi}{(b^{\mathsf T}\psi)^2}.$$

**Result.** The model resistivity is 0.393 Ω cm. For a current density $J$ of 100 A/cm², the field is 39.3 V/cm. The values of $T\dot S$ are:

| Distribution | Constraint | $T\dot S$ (W/cm³) |
|---|---|---|
| Trial shape, (13) | power balance at field $E$ | 3774 |
| Boltzmann solution | both | 3934 |
| Trial shape, (12) | current $J$ | 4101 |

The solution is the maximum under the first constraint and the minimum under the second. Its entropy production is $\rho J^2/T$ = 13.1 W/(cm³ K). The largest $|\phi_i|/k_BT$ in the solution is 0.0074, which is the expansion parameter of (1).

The relaxation-time conductivity $b^{\mathsf T}\psi/k_BT$, obtained without $A_{12}$, is 0.712 of $\sigma$. The same shape inserted into the variational expression gives $1/\rho_\psi$ = 0.959 of $\sigma$. By (11), the remaining excess $(\rho_\psi-\rho)J^2$ is the quadratic form $D$ of the difference between the scaled trial function and the solution.